# Inverse-square-root emptying of a clean fermion chain with weak end loss: a program that tests the result

```python
# Result under test: a full fermion chain of L sites with loss rate gamma at
# site 1 keeps N(t) = M^(3/2)/sqrt(2 pi gamma t) particles, M = L+1, for
# M << gamma t << M^3 and weak loss, g = hbar gamma/(2J) << 1.
# J: hopping amplitude; tau = gamma t/M; k = n pi/M: standing-wave number;
# n1: occupation of the lossy site. Model tests use J = hbar = 1.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eig, expm, inv
from scipy.special import ive


def effective_matrix(L, gamma, next_hop=0.0, potential=None, profile=None):
    K = np.zeros((L, L), complex)
    i = np.arange(L - 1)
    K[i, i + 1] = K[i + 1, i] = -1.0
    i = np.arange(L - 2)
    K[i, i + 2] = K[i + 2, i] = -next_hop
    if potential is not None:
        K += np.diag(potential)
    if profile is None:
        profile = np.zeros(L)
        profile[0] = 1.0
    return K - 0.5j * gamma * np.diag(profile)


class Propagator:
    def __init__(self, K):
        self.energies, self.vectors = eig(K)
        self.inverse = inv(self.vectors)

    def matrix(self, t):
        phases = np.exp(-1j * self.energies * t)
        return (self.vectors * phases) @ self.inverse

    def number_and_end(self, t):
        weights = np.abs(self.matrix(t))**2
        return weights.sum(), weights[0].sum()


def power_law(M, tau):
    return M / np.sqrt(2 * np.pi * tau)


def mode_sum(M, tau):
    k = np.arange(1, M) * np.pi / M
    return np.exp(-2 * tau * np.sin(k)**2).sum()


# Full many-body Lindblad evolution against the one-particle matrix.
L, gamma, t = 4, 0.7, 2.3
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])
annihilators = []
for site in range(L):
    op = np.eye(1)
    for j in range(L):
        factor = parity if j < site else lower if j == site else np.eye(2)
        op = np.kron(op, factor)
    annihilators.append(op)
H = np.zeros((2**L, 2**L))
for a, b in zip(annihilators[:-1], annihilators[1:]):
    H -= a.T @ b + b.T @ a
c, one = annihilators[0], np.eye(2**L)
n_end = c.T @ c
liouvillian = (-1j * (np.kron(H, one) - np.kron(one, H.T))
               + gamma * (np.kron(c, c) - 0.5 * np.kron(n_end, one)
                          - 0.5 * np.kron(one, n_end.T)))
rho = np.zeros((2**L, 2**L), complex)
rho[-1, -1] = 1.0
rho = (expm(liouvillian * t) @ rho.ravel()).reshape(rho.shape)
N_many = sum(np.trace(a.T @ a @ rho).real for a in annihilators)
N_single = np.sum(np.abs(expm(-1j * effective_matrix(L, gamma) * t))**2)
assert abs(N_many - N_single) < 1e-9
print(f"Lindblad, 4 sites: N many-body {N_many:.6f}, matrix {N_single:.6f}")

# Particle number rebuilt from eigenvalues and end amplitudes alone.
L, gamma, t = 40, 0.6, 90.0
K = effective_matrix(L, gamma)
E, R = eig(K)
R = R / np.sqrt(np.sum(R**2, axis=0))
gaps = E[None, :] - E.conj()[:, None]
overlap = -1j * gamma * R[0].conj()[:, None] * R[0][None, :] / gaps
N_overlap = np.sum(overlap**2 * np.exp(-1j * gaps * t))
N_direct = np.sum(np.abs(expm(-1j * K * t))**2)
assert abs(N_overlap - N_direct) < 1e-7 * L
print(f"Overlap sum, 40 sites: {N_overlap.real:.6f}, direct {N_direct:.6f}")

# Bessel form of the mode sum, including times where discreteness matters.
for M, tau in [(31, 0.5), (31, 20.0), (31, 600.0)]:
    p = np.arange(1, 12)
    bessel = M * (ive(0, tau) + 2 * ive(p * M, tau).sum()) - 1
    assert abs(bessel - mode_sum(M, tau)) < 1e-9

# Decay rates of all modes at sizeable loss, from the eigenvalues.
L, g = 400, 0.8
M = L + 1
E = np.linalg.eigvals(effective_matrix(L, 2 * g))
sin_k = np.sin(np.arccos(-E / 2).real)
rate_formula = 2 * sin_k / M * np.arctanh(2 * g * sin_k / (1 + g**2))
rate_error = np.max(np.abs(-2 * E.imag / rate_formula - 1))
assert rate_error < 0.02  # formula drops relative terms of order 1/M
print(f"Rate formula, g=0.8, L=400: largest relative error {rate_error:.4f}")

# Approach to the power law as the chain grows.
gamma = 0.1
g = gamma / 2
print(f"Weak-loss tests: g = {g:.3f}; tau = M^(2/3)/4 in next three lines")
deviations = []
for L in (100, 200, 400):
    M = L + 1
    tau = M**(2 / 3) / 4
    chain = Propagator(effective_matrix(L, gamma))
    N, n1 = chain.number_and_end(tau * M / gamma)
    deviation = N / power_law(M, tau) - 1
    expected = 1 / (8 * tau) - np.sqrt(2 * np.pi * tau) / M
    assert abs(deviation - expected) < 0.005  # order g^2 and 1/tau^2
    deviations.append(abs(deviation))
    print(f"L={L}: tau={tau:.2f}, N={N:.3f}, N/law-1={deviation:.4f},"
          f" predicted {expected:.4f}")
assert deviations[0] > deviations[1] > deviations[2]

# Which standing waves survive (L = 400, last time above).
k = np.arange(1, M) * np.pi / M
modes = np.sqrt(2 / M) * np.sin(np.outer(np.arange(1, M), k))
U = chain.matrix(tau * M / gamma)
occupation = np.sum(np.abs(modes.T @ U)**2, axis=1)
occupation_error = np.max(np.abs(occupation - np.exp(-2*tau*np.sin(k)**2)))
assert occupation_error < 0.01
edge = np.sin(k)**2 < 1 / tau
share = occupation[edge].sum() / occupation.sum()
lower_share = occupation[k < np.pi / 2].sum() / occupation.sum()
assert share > 0.9 and abs(lower_share - 0.5) < 0.01
print(f"Mode occupations, L=400: largest error {occupation_error:.5f}")
print(f"Modes with sin^2 k < 1/tau: {edge.mean():.3f} of modes,"
      f" {share:.3f} of survivors")
print(f"Share of survivors in lower half of band: {lower_share:.3f}")

# Three regimes for L = 400.
print("L=400: tau | N | mode sum | power law | n1 | slope -dlnN/dlnt")
for tau in (0.1, 1.0, 10.0, 100.0, 1000.0, M**2 / 4):
    N, n1 = chain.number_and_end(tau * M / gamma)
    slope = tau * M * n1 / N
    summed = mode_sum(M, tau)
    print(f"{tau:.1f} | {N:.4f} | {summed:.4f} | {power_law(M, tau):.4f}"
          f" | {n1:.3e} | {slope:.3f}")
    if tau <= 1000:
        assert abs(N / summed - 1) < 0.005
    if tau == 10.0:
        assert abs(slope - 0.5) < 0.04
    if tau == 100.0:
        n1_law = 1 / (2 * np.sqrt(2 * np.pi) * tau**1.5)
        assert abs(n1 / n1_law - 1) < 0.03
        n1_ratio = n1 / n1_law
late = 2 * np.exp(-2 * tau * np.sin(np.pi / M)**2)
assert abs(N / late - 1) < 0.02  # g^2 times the exponent is about 0.012
print(f"End density / its power law at tau=100: {n1_ratio:.4f}")
print(f"Two-mode exponential at the last time: {late:.5f}")

# Strong loss: same power, reduced effective loss rate.
g, tau_eff = 2.0, 20.0
strong = Propagator(effective_matrix(L, 2 * g))
N, _ = strong.number_and_end(tau_eff * (1 + g**2) * M / (2 * g))
N_strong = M * ive(0, tau_eff) - 1
assert abs(N / N_strong - 1) < 0.02
print(f"Strong loss g=2, L=400, tau=100: N={N:.3f}, renormalised"
      f" {N_strong:.3f}, unrenormalised {M * ive(0, 100.0) - 1:.3f}")

# Example: potassium-40 in an optical lattice, illustrative parameters.
# The mass is rounded to 40 u; the actual 39.964 u gives J/h = 290.0 Hz.
wavelength, depth, L, gamma_si = 1064e-9, 5.0, 60, 200.0
mass, spacing = 40 * sc.atomic_mass, wavelength / 2
recoil_hz = sc.h / (2 * mass * wavelength**2)


def band_parameters(cutoff, mesh):
    q = -1 + 2 * np.arange(mesh) / mesh
    waves = np.arange(-cutoff, cutoff + 1)
    coupling = np.eye(len(waves), k=1) + np.eye(len(waves), k=-1)
    bands = np.array([np.linalg.eigvalsh(
        np.diag((x + 2 * waves)**2 + depth / 2) - depth / 4 * coupling)[:2]
        for x in q])
    hop = -np.mean(bands[:, 0] * np.cos(np.pi * q))
    hop2 = -np.mean(bands[:, 0] * np.cos(2 * np.pi * q))
    return np.array([hop, hop2, bands[:, 1].min() - bands[:, 0].max()])


coarse = band_parameters(5, 32) * recoil_hz
J_hz, J2_hz, gap_hz = band_parameters(10, 64) * recoil_hz
assert abs(coarse[0] - J_hz) < 1e-5 * J_hz
J_rate = 2 * np.pi * J_hz
gamma = gamma_si / J_rate
M = L + 1
slowest = 2 * gamma_si * np.sin(np.pi / M)**2 / M
print(f"Lattice: wavelength {wavelength*1e9:.0f} nm, depth {depth:.0f} E_R,"
      f" L={L}, loss {gamma_si:.0f} 1/s")
print(f"Recoil E_R/h = {recoil_hz:.1f} Hz, J/h = {J_hz:.2f} Hz,"
      f" J/hbar = {J_rate:.1f} 1/s")
print(f"Shift of J/h, cutoff 5->10 and mesh 32->64:"
      f" {J_hz - coarse[0]:.1e} Hz")
print(f"J2/J = {J2_hz / J_hz:.4f}, band gap/h = {gap_hz:.0f} Hz,"
      f" g = {gamma / 2:.4f}")
print(f"hbar gamma / band gap = {gamma_si / (2*np.pi*gap_hz):.5f}")
print(f"M/gamma = {M/gamma_si:.3f} s, 1/Gamma_1 = {1/slowest:.1f} s,"
      f" M^3/gamma = {M**3/gamma_si:.0f} s")
example = Propagator(effective_matrix(L, gamma))
print("Example: t (s) | N | mode sum | power law | slope")
for t in (0.03, 0.3, 1.5, 3.0, 6.0, 60.0, 200.0):
    N, n1 = example.number_and_end(t * J_rate)
    tau = gamma_si * t / M
    print(f"{t:.2f} | {N:.4f} | {mode_sum(M, tau):.4f} |"
          f" {power_law(M, tau):.4f} | {gamma_si * t * n1 / N:.3f}")

# Neglected effects, each alone, as a change of N at 1.5 s.
t = 1.5
N0, _ = example.number_and_end(t * J_rate)


def relative_number(**changes):
    changed = Propagator(effective_matrix(L, gamma, **changes))
    return changed.number_and_end(t * J_rate)[0] / N0


sites = np.arange(L)
print(f"Changes of N at t = {t:.1f} s from neglected effects:")
print(f"second-neighbour hopping:"
      f" {100*(relative_number(next_hop=J2_hz/J_hz)-1):.2f} %")
for angle in (1e-4, 1e-3):
    step_hz = mass * sc.g * np.sin(angle) * spacing / sc.h
    change = relative_number(potential=step_hz / J_hz * sites) - 1
    print(f"gravity, misalignment {angle*1e3:.1f} mrad"
          f" ({step_hz:.3f} Hz per site): {100*change:.2f} %")
trap_hz = 5.0
x = (sites - (L - 1) / 2) * spacing
trap = 0.5 * mass * (2 * np.pi * trap_hz)**2 * x**2 / sc.h
change = relative_number(potential=trap / J_hz) - 1
print(f"residual trap {trap_hz:.0f} Hz (end shift {trap[0]:.2f} Hz):"
      f" {100*change:.2f} %")
# Beam intensity is taken at the site centres. Averaging it over the Wannier
# functions gives a loss ratio of 0.139 and an N ratio of about 0.79.
waist = 0.5e-6
profile = np.exp(-2 * (sites * spacing / waist)**2)
spill_ratio = relative_number(profile=profile)
spill_law = 1 / np.sqrt(np.sum((sites + 1)**2 * profile))
assert abs(spill_ratio / spill_law - 1) < 0.04  # finite tau and M
print(f"beam waist {waist*1e6:.1f} um, point sites, loss on site 2 / site 1:"
      f" {profile[1]:.4f}")
print(f"beam spill, point sites: N ratio {spill_ratio:.4f}, band-edge law"
      f" {spill_law:.4f}")
lifetime = 100.0
print(f"background lifetime {lifetime:.0f} s:"
      f" {100*(np.exp(-t/lifetime)-1):.2f} % at 1.5 s,"
      f" {100*(np.exp(-1/(slowest*lifetime))-1):.1f} % at 1/Gamma_1")
print("finished without a failed check")
```

Output:

```
Lindblad, 4 sites: N many-body 2.926879, matrix 2.926879
Overlap sum, 40 sites: 15.873185, direct 15.873185
Rate formula, g=0.8, L=400: largest relative error 0.0044
Weak-loss tests: g = 0.050; tau = M^(2/3)/4 in next three lines
L=100: tau=5.42, N=16.778, N/law-1=-0.0304, predicted -0.0347
L=200: tau=8.58, N=26.841, N/law-1=-0.0196, predicted -0.0220
L=400: tau=13.59, N=42.859, N/law-1=-0.0122, predicted -0.0139
Mode occupations, L=400: largest error 0.00089
Modes with sin^2 k < 1/tau: 0.175 of modes, 0.954 of survivors
Share of survivors in lower half of band: 0.500
L=400: tau | N | mode sum | power law | n1 | slope -dlnN/dlnt
0.1 | 363.1095 | 362.7475 | 505.8881 | 9.137e-01 | 0.101
1.0 | 185.9835 | 185.7696 | 159.9759 | 2.613e-01 | 0.563
10.0 | 50.3241 | 50.2612 | 50.5888 | 6.577e-03 | 0.524
100.0 | 15.0375 | 15.0177 | 15.9976 | 2.006e-04 | 0.535
1000.0 | 4.0658 | 4.0595 | 5.0589 | 6.317e-06 | 0.623
40200.2 | 0.0146 | 0.0144 | 0.7979 | 4.447e-09 | 4.922
End density / its power law at tau=100: 1.0055
Two-mode exponential at the last time: 0.01439
Strong loss g=2, L=400, tau=100: N=34.843, renormalised 35.002, unrenormalised 15.018
Lattice: wavelength 1064 nm, depth 5 E_R, L=60, loss 200 1/s
Recoil E_R/h = 4405.9 Hz, J/h = 289.76 Hz, J/hbar = 1820.6 1/s
Shift of J/h, cutoff 5->10 and mesh 32->64: -4.9e-11 Hz
J2/J = -0.0516, band gap/h = 10754 Hz, g = 0.0549
hbar gamma / band gap = 0.00296
M/gamma = 0.305 s, 1/Gamma_1 = 57.5 s, M^3/gamma = 1135 s
Example: t (s) | N | mode sum | power law | slope
0.03 | 54.5197 | 54.4194 | 77.5942 | 0.100
0.30 | 27.7104 | 27.6717 | 24.5374 | 0.576
1.50 | 10.3105 | 10.2952 | 10.9735 | 0.589
3.00 | 6.8756 | 6.8644 | 7.7594 | 0.589
6.00 | 4.5304 | 4.5227 | 5.4867 | 0.614
60.00 | 0.7389 | 0.7364 | 1.7351 | 1.173
200.00 | 0.0625 | 0.0619 | 0.9503 | 3.466
Changes of N at t = 1.5 s from neglected effects:
second-neighbour hopping: 0.71 %
gravity, misalignment 0.1 mrad (0.052 Hz per site): -0.04 %
gravity, misalignment 1.0 mrad (0.523 Hz per site): -1.74 %
residual trap 5 Hz (end shift 12.18 Hz): -0.70 %
beam waist 0.5 um, point sites, loss on site 2 / site 1: 0.1039
beam spill, point sites: N ratio 0.8342, band-edge law 0.8402
background lifetime 100 s: -1.49 % at 1.5 s, -43.8 % at 1/Gamma_1
finished without a failed check
```
